# Where thermochemical lifetime lines of a dielectric meet: verification in Python

```python
"""Thermochemical (E) model of dielectric breakdown.

Result under test: lines of ln(lifetime) against field, one for each
temperature, meet at field H0/p, where the barrier H0 - p*E vanishes,
if H0, p and the lifetime prefactor A do not depend on temperature.
H0: zero-field barrier (eV); p: effective dipole (electron-angstrom);
E: applied field (MV/cm); T: temperature (K); A: prefactor (s).
Lifetimes are found by integrating the bond-breaking kinetics.
The program also sizes effects that the simple model leaves out.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

q = const.e
kB_eV = const.k / q
H0 = 2.0
p = 13.0
attempt_rate = 1.0e13
critical_fraction = 0.5
temperatures = [300.0, 350.0, 400.0]
fields = np.array([5.0, 6.0, 7.0, 8.0])
PER_MVCM = 0.01          # one MV/cm expressed in V/angstrom


def linear_barrier_joule(field):
    """Barrier in joules from SI dipole (C m) and SI field (V/m)."""
    dipole_si = p * q * const.angstrom
    field_si = field * 1e6 / const.centi
    return H0 * q - dipole_si * field_si


def cubic_barrier_joule(field):
    """Barrier of H0*(3s^2-2s^3) - p*E*s from its numerical extrema."""
    tilt = p * field * PER_MVCM
    s = np.sort(np.roots([-6 * H0, 6 * H0, -tilt]).real)
    energy = H0 * (3 * s**2 - 2 * s**3) - tilt * s
    return (energy[1] - energy[0]) * q


def log_lifetime(field, T, barrier=linear_barrier_joule,
                 attempt=lambda T: attempt_rate):
    """ln(lifetime in s) from integration of dn/dt = -rate*n."""
    rate = attempt(T) * np.exp(-barrier(field) / (const.k * T))

    def failure(t, n):
        return n[0] - (1 - critical_fraction)
    failure.terminal = True
    run = solve_ivp(lambda t, n: -rate * n, (0, 5 / rate), [1.0],
                    method="DOP853", events=failure, rtol=1e-11,
                    atol=1e-13, max_step=0.1 / rate)
    return np.log(run.t_events[0][0])


def fit_lines(**model):
    """Least-squares slope and intercept of ln(lifetime) for each T."""
    return {T: np.polyfit(fields, [log_lifetime(E, T, **model)
                                   for E in fields], 1)
            for T in temperatures}


def crossings(lines):
    """Field at which each pair of fitted lines intersects."""
    result = {}
    for T1, T2 in itertools.combinations(temperatures, 2):
        (m1, b1), (m2, b2) = lines[T1], lines[T2]
        result[T1, T2] = (b2 - b1) / (m1 - m2)
    return result


# The common crossing, its height, the slopes and activation energy
E_star = H0 / p / PER_MVCM
A = -np.log(1 - critical_fraction) / attempt_rate
lines = fit_lines()
cross = crossings(lines)
for E_cross in cross.values():
    assert abs(E_cross - E_star) < 1e-5
for T in temperatures:
    slope_formula = -p * PER_MVCM / (kB_eV * T)
    assert abs(lines[T][0] - slope_formula) < 1e-6
    assert abs(np.polyval(lines[T], E_star) - np.log(A)) < 1e-5
beyond = [np.polyval(lines[T], E_star + 1) for T in temperatures]
below = [np.polyval(lines[T], E_star - 1) for T in temperatures]
assert beyond[0] < beyond[1] < beyond[2]
assert below[0] > below[1] > below[2]
inverse_kT = [1 / (kB_eV * T) for T in temperatures]
activation_7 = np.polyfit(
    inverse_kT, [log_lifetime(7.0, T) for T in temperatures], 1)[0]
assert abs(activation_7 - (H0 - p * 7.0 * PER_MVCM)) < 1e-7

# Attempt rate kT/h: crossings move and no longer coincide
cross_kTh = crossings(fit_lines(attempt=lambda T: const.k * T / const.h))
for (T1, T2), E_cross in cross_kTh.items():
    shift = kB_eV * T1 * T2 * np.log(T2 / T1) / (T2 - T1) / p / PER_MVCM
    assert abs(E_cross - E_star - shift) < 1e-5
assert np.ptp(list(cross_kTh.values())) > 0.01

# Curved barrier with the same zero-field height and slope
E_c = 1.5 * E_star
for E in [2.0, 8.0, 15.0, 22.0]:
    formula = H0 * (1 - E / E_c)**1.5
    assert abs(cubic_barrier_joule(E) / q - formula) < 1e-9
for factor, has_barrier in [(0.999, True), (1.001, False)]:
    roots = np.roots([-6 * H0, 6 * H0, -p * factor * E_c * PER_MVCM])
    assert np.all(np.abs(roots.imag) < 1e-12) == has_barrier
cross_cubic = list(crossings(
    fit_lines(barrier=cubic_barrier_joule)).values())
assert np.ptp(cross_cubic) < 1e-5
E_tangent = (fields.mean() + 2 * E_c) / 3
# The tangent replaces a fit over a finite window: small difference
assert abs(cross_cubic[0] - E_tangent) < 0.1

# Field at which the model lifetime is one second
E_second = {T: (H0 - kB_eV * T * np.log(1 / A)) / p / PER_MVCM
            for T in temperatures}
for T in temperatures:
    assert abs(log_lifetime(E_second[T], T)) < 1e-6
    assert E_second[T] < E_star
T_hot = temperatures[-1]
E_5kT = (H0 - 5 * kB_eV * T_hot) / p / PER_MVCM
assert abs(linear_barrier_joule(E_5kT) / (const.k * T_hot) - 5) < 1e-9

# Tunnelling from a cold free-electron electrode, no image lowering
phi = 3.1                # electrode barrier, eV, rough silica value
mass_ratio = 0.42        # tunnelling mass / electron mass, rough


def transmission(depth, field):
    """WKB transmission for an electron 'depth' eV below Fermi level."""
    F = field * 0.1      # V/nm
    top = phi + depth
    scale = np.sqrt(2 * mass_ratio * const.m_e * q) / const.hbar * 1e-9
    action = quad(lambda x: scale * np.sqrt(max(top - F * x, 0.0)),
                  0, top / F, epsabs=0, epsrel=1e-9)[0]
    return np.exp(-2 * action)


def tunnel_current(field):
    """Current density in A/cm2 from the supply integral."""
    reference = transmission(0.0, field)
    integral = quad(lambda u: u * transmission(u, field) / reference,
                    0, 2.0, epsabs=0, epsrel=1e-6)[0]
    supply = q**3 * const.m_e / (2 * np.pi**2 * const.hbar**3)
    return supply * integral * reference * 1e-4


def fowler_nordheim(field):
    """Closed formula, action linearised about the Fermi level."""
    F = field * 1e8
    front = q**3 * F**2 / (16 * np.pi**2 * const.hbar
                           * mass_ratio * phi * q)
    exponent = (4 * np.sqrt(2 * mass_ratio * const.m_e)
                * (phi * q)**1.5 / (3 * const.hbar * q * F))
    return front * np.exp(-exponent) * 1e-4


J_8, J_star = tunnel_current(8.0), tunnel_current(E_star)
# The closed formula drops the curvature of the action, a few percent
assert abs(J_8 / fowler_nordheim(8.0) - 1) < 0.10
assert abs(J_star / fowler_nordheim(E_star) - 1) < 0.10

print(f"zero-field barrier H0 = {H0:.1f} eV")
print(f"effective dipole p = {p:.1f} electron-angstrom")
print(f"attempt rate = {attempt_rate:.1e} 1/s")
print(f"critical broken fraction = {critical_fraction:.2f}")
print(f"lifetime prefactor A = {A:.3e} s")
print(f"barrier drop per MV/cm = {p * PER_MVCM:.3f} eV")
for T in temperatures:
    print(f"T = {T:.0f} K: kT = {kB_eV * T:.5f} eV")
    print(f"  slope of ln t = {lines[T][0]:.3f} per MV/cm")
    print(f"  decades lost = {-lines[T][0] / np.log(10):.3f} per MV/cm")
for E in fields:
    row = ", ".join(f"{np.exp(log_lifetime(E, T)):.2e}"
                    for T in temperatures)
    print(f"lifetimes at {E:.0f} MV/cm (300, 350, 400 K): {row} s")
print(f"activation energy at 7 MV/cm = {activation_7:.3f} eV")
for (T1, T2), E_cross in cross.items():
    print(f"fitted crossing {T1:.0f}/{T2:.0f} K = {E_cross:.4f} MV/cm")
print(f"formula H0/p = {E_star:.4f} MV/cm = {E_star * 0.1:.4f} V/nm")
print(f"log10(lifetime/s) at crossing = {np.log10(A):.3f}")
for (T1, T2), E_cross in cross_kTh.items():
    print(f"crossing, rate kT/h, {T1:.0f}/{T2:.0f} K = "
          f"{E_cross:.3f} MV/cm")
print(f"cubic bond: barrier vanishes at {E_c:.2f} MV/cm")
print(f"cubic bond: fitted lines meet at {cross_cubic[0]:.2f} MV/cm")
print(f"cubic bond: tangent estimate = {E_tangent:.2f} MV/cm")
print(f"barrier equals 5 kT at 400 K at {E_5kT:.2f} MV/cm")
for T in temperatures:
    print(f"one-second lifetime at {T:.0f} K: {E_second[T]:.2f} MV/cm")
print(f"electrode barrier = {phi:.1f} eV (rough)")
print(f"tunnelling mass = {mass_ratio:.2f} electron masses (rough)")
print(f"tunnel current at 8 MV/cm = {J_8:.1e} A/cm2")
print(f"tunnel current at H0/p = {J_star:.1e} A/cm2")
print(f"heating at 8 MV/cm = {J_8 * 8.0e6:.1e} W/cm3")
print(f"heating at H0/p = {J_star * E_star * 1e6:.1e} W/cm3")
print("no test failed")
```

Output:

```
zero-field barrier H0 = 2.0 eV
effective dipole p = 13.0 electron-angstrom
attempt rate = 1.0e+13 1/s
critical broken fraction = 0.50
lifetime prefactor A = 6.931e-14 s
barrier drop per MV/cm = 0.130 eV
T = 300 K: kT = 0.02585 eV
  slope of ln t = -5.029 per MV/cm
  decades lost = 2.184 per MV/cm
T = 350 K: kT = 0.03016 eV
  slope of ln t = -4.310 per MV/cm
  decades lost = 1.872 per MV/cm
T = 400 K: kT = 0.03447 eV
  slope of ln t = -3.771 per MV/cm
  decades lost = 1.638 per MV/cm
lifetimes at 5 MV/cm (300, 350, 400 K): 3.31e+09, 1.91e+06, 7.08e+03 s
lifetimes at 6 MV/cm (300, 350, 400 K): 2.17e+07, 2.56e+04, 1.63e+02 s
lifetimes at 7 MV/cm (300, 350, 400 K): 1.42e+05, 3.44e+02, 3.75e+00 s
lifetimes at 8 MV/cm (300, 350, 400 K): 9.29e+02, 4.62e+00, 8.64e-02 s
activation energy at 7 MV/cm = 1.090 eV
fitted crossing 300/350 K = 15.3846 MV/cm
fitted crossing 300/400 K = 15.3846 MV/cm
fitted crossing 350/400 K = 15.3846 MV/cm
formula H0/p = 15.3846 MV/cm = 1.5385 V/nm
log10(lifetime/s) at crossing = -13.159
crossing, rate kT/h, 300/350 K = 15.599 MV/cm
crossing, rate kT/h, 300/400 K = 15.613 MV/cm
crossing, rate kT/h, 350/400 K = 15.632 MV/cm
cubic bond: barrier vanishes at 23.08 MV/cm
cubic bond: fitted lines meet at 17.57 MV/cm
cubic bond: tangent estimate = 17.55 MV/cm
barrier equals 5 kT at 400 K at 14.06 MV/cm
one-second lifetime at 300 K: 9.36 MV/cm
one-second lifetime at 350 K: 8.35 MV/cm
one-second lifetime at 400 K: 7.35 MV/cm
electrode barrier = 3.1 eV (rough)
tunnelling mass = 0.42 electron masses (rough)
tunnel current at 8 MV/cm = 5.6e-06 A/cm2
tunnel current at H0/p = 4.0e+01 A/cm2
heating at 8 MV/cm = 4.5e+01 W/cm3
heating at H0/p = 6.1e+08 W/cm3
no test failed
```
